# Why is the current flat while a ferroelectric capacitor switches?: a program that tests the result

```python
# Result under test: an ideal ferroelectric capacitor with sharp coercive voltage Vc,
# driven through a resistor R by a voltage step Vs, reverses its charge Q at the
# constant current (Vs - Vc)/R, during the time Q*R/(Vs - Vc).
# Symbols: C linear capacitance, V film voltage, q reversed charge,
# r film resistance to reversal (dq/dt = (V - Vc)/r above Vc; r -> 0 is the ideal film).
# SI units inside the program; engineering units in the printed lines.
import numpy as np
from scipy.constants import e, epsilon_0, hbar, h, m_e, pi
from scipy.integrate import quad
from scipy.optimize import brentq

# Chosen inputs (film data: rough values for ferroelectric hafnia)
Q = 40e-12
R = 50.0
overdrive = 1.0
thickness = 10e-9
Pr = 0.20              # C/m2, equal to 20 uC/cm2
eps_r = 30.0
Ec = 2e8               # V/m, equal to 2 MV/cm

area = Q / (2 * Pr)
C = eps_r * epsilon_0 * area / thickness
Vc = Ec * thickness
Vs = Vc + overdrive
I_plateau = overdrive / R
T_plateau = Q * R / overdrive
t_start = R * C * np.log(Vs / overdrive)


def simulate(R, C, r, dt=1e-13, t_end=8e-9):
    """Implicit time stepping of the circuit law with the film rule."""
    n = int(round(t_end / dt))
    current = np.empty(n)
    dq_all = np.zeros(n)
    volt = np.empty(n)
    V, left = 0.0, Q
    for k in range(n):
        drive = C * V / dt + Vs / R
        V_new = drive / (C / dt + 1 / R)
        if V_new > Vc and left > 0.0:
            V_new = (drive + Vc / r) / (C / dt + 1 / R + 1 / r)
            dq = dt * (V_new - Vc) / r
            if dq >= left:
                dq = left
                V_new = (drive - dq / dt) / (C / dt + 1 / R)
                left = 0.0
            else:
                left -= dq
            dq_all[k] = dq
        V = V_new
        volt[k] = V
        current[k] = (Vs - V) / R
    assert left == 0.0, "film not fully reversed"
    active = np.flatnonzero(dq_all > 0)
    middle = active[len(active) // 2]
    return dict(I=current, V=volt, dq=dq_all, dt=dt, first=active[0],
                last=active[-1], I_mid=current[middle], T=len(active) * dt)


# Nearly ideal film: start, height, flatness, length and tail
ideal = simulate(R, C, 0.01)
dt = ideal["dt"]
plateau = ideal["I"][ideal["first"]:ideal["last"] + 1]
assert abs(ideal["I_mid"] / I_plateau - 1) < 1e-3
assert np.ptp(plateau) / I_plateau < 3e-3
assert abs(ideal["T"] / T_plateau - 1) < 1e-3
assert abs(ideal["first"] * dt - t_start) < 4e-13   # a few time steps
tail_index = ideal["last"] + int(round(R * C / dt))
tail_current = ideal["I"][tail_index]
assert abs(tail_current / (I_plateau / np.e) - 1) < 5e-3

# Total charge and energy balance of the whole pulse
total_charge = np.sum(ideal["I"]) * dt
assert abs(total_charge / (Q + C * Vs) - 1) < 1e-3
E_source = Vs * total_charge
E_resistor = np.sum(ideal["I"]**2) * R * dt
E_film = np.sum(ideal["V"] * ideal["dq"])
assert abs((E_resistor + E_film + C * Vs**2 / 2) / E_source - 1) < 1e-3
assert abs(E_film / (Vc * Q) - 1) < 1e-3
E_res_plateau = np.sum(plateau**2) * R * dt
assert abs(E_res_plateau / (overdrive * Q) - 1) < 3e-3

# Who sets the current: change R, change C, slow the film
double_R = simulate(2 * R, C, 0.01)
double_C = simulate(R, 2 * C, 0.01)
assert abs(double_R["I_mid"] / (I_plateau / 2) - 1) < 1e-3
assert abs(double_R["T"] / (2 * T_plateau) - 1) < 1e-3
assert abs(double_C["I_mid"] / I_plateau - 1) < 1e-3
assert abs(double_C["T"] / T_plateau - 1) < 1e-3
slow = {}
for r in (5.0, 50.0):
    run = simulate(R, C, r)
    assert abs(run["I_mid"] / (overdrive / (R + r)) - 1) < 1e-3
    T_formula = Q * (R + r) / overdrive + C * R * r / (R + r)
    assert abs(run["T"] / T_formula - 1) < 1e-3
    slow[r] = run

# Uniform spread of coercive voltages: explicit sum over many sharp elements
spread = 0.3
N = 4000
edges = np.linspace(Vc - spread, Vc + spread, N + 1)
centres = (edges[1:] + edges[:-1]) / 2
T_sum = np.sum(R * (Q / N + C * np.diff(edges)) / (Vs - centres))
T_spread = R * (C + Q / (2 * spread)) * np.log((overdrive + spread) / (overdrive - spread))
assert abs(T_sum / T_spread - 1) < 1e-5
I_first = (Vs - edges[0]) / R
I_last = (Vs - edges[-1]) / R

# Soft threshold (Merz law), anchored to the plateau current at V = Vc
Va = 20.0


def merz_current(source):
    def mismatch(V):
        return (source - V) / R - I_plateau * np.exp(Va * (1 / Vc - 1 / V))
    V = brentq(mismatch, 0.5, source, xtol=1e-13)
    return (source - V) / R, V


step = 1e-3
slope = (merz_current(Vs + step)[0] - merz_current(Vs - step)[0]) / (2 * step)
r_soft = Vc**2 / (Va * I_plateau)
assert abs(slope * (R + r_soft) - 1) < 1e-3
I_merz, V_merz = merz_current(Vs + overdrive)
I_sharp = 2 * overdrive / R

# Tunnelling through a triangular barrier at the final field
barrier, mass = 2.0, 0.2 * m_e
field = Vs / thickness
exponent = 4 * np.sqrt(2 * mass) * (e * barrier)**1.5 / (3 * hbar * e * field)
width = barrier / field
wkb = 2 * width * quad(lambda s: np.sqrt(2 * mass * e * barrier * (1 - s)) / hbar, 0, 1)[0]
assert abs(wkb / exponent - 1) < 1e-6
J_tunnel = e**3 * field**2 / (8 * pi * h * e * barrier) * (m_e / mass) * np.exp(-exponent)
I_tunnel = J_tunnel * area
assert I_tunnel < 1e-3 * I_plateau

# Other neglected effects (rough inputs)
breakdown = 4e8
heat_capacity = 2.7e6
inductance = 1e-9
heating = E_film / (area * thickness * heat_capacity)
J_limit = 0.01 * I_plateau / area
assert field < breakdown

print(f"Reversing charge Q: {Q*1e12:.1f} pC")
print(f"Series resistance R: {R:.1f} ohm")
print(f"Film thickness: {thickness*1e9:.1f} nm")
print(f"Remanent polarization Pr: {Pr*100:.1f} uC/cm2")
print(f"Relative permittivity: {eps_r:.0f}")
print(f"Coercive field: {Ec*1e-8:.1f} MV/cm")
print(f"Area: {area*1e12:.1f} um2")
print(f"Linear capacitance C: {C*1e12:.3f} pF")
print(f"Coercive voltage Vc: {Vc:.2f} V; source Vs: {Vs:.2f} V; overdrive: {overdrive:.2f} V")
print(f"Time constant RC: {R*C*1e9:.4f} ns")
print(f"Initial spike Vs/R: {Vs/R*1e3:.1f} mA")
print(f"Start of plateau, formula: {t_start*1e9:.4f} ns")
print(f"Start of plateau, simulated: {ideal['first']*dt*1e9:.4f} ns")
print(f"Plateau current, formula: {I_plateau*1e3:.2f} mA")
print(f"Plateau current, simulated: {ideal['I_mid']*1e3:.2f} mA")
print(f"Plateau duration, formula: {T_plateau*1e9:.3f} ns")
print(f"Plateau duration, simulated: {ideal['T']*1e9:.3f} ns")
print(f"Current one RC after plateau, simulated: {tail_current*1e3:.2f} mA")
print(f"Ratio Q/(C*overdrive) = T/RC: {Q/(C*overdrive):.1f}")
print(f"Linear charge C*Vs: {C*Vs*1e12:.2f} pC")
print(f"Total charge of pulse, simulated: {total_charge*1e12:.2f} pC")
print(f"Plateau energy from source Vs*Q: {Vs*Q*1e12:.1f} pJ")
print(f"Plateau energy in resistor, simulated: {E_res_plateau*1e12:.1f} pJ")
print(f"Energy dissipated in film, simulated: {E_film*1e12:.1f} pJ")
print(f"R doubled, simulated: {double_R['I_mid']*1e3:.2f} mA for {double_R['T']*1e9:.3f} ns")
print(f"C doubled, simulated: {double_C['I_mid']*1e3:.2f} mA for {double_C['T']*1e9:.3f} ns")
for r, run in slow.items():
    print(f"Film r = {r:.0f} ohm, simulated: {run['I_mid']*1e3:.2f} mA for {run['T']*1e9:.3f} ns")
print(f"Coercive spread: +/- {spread:.2f} V")
print(f"Tilted plateau: {I_first*1e3:.1f} to {I_last*1e3:.1f} mA in {T_spread*1e9:.3f} ns")
print(f"Merz activation voltage Va: {Va:.1f} V")
print(f"Merz differential film resistance at Vc: {r_soft:.1f} ohm")
print(f"Slope dI/dVs: Merz {slope*1e3:.2f} mA/V, sharp {1e3/R:.2f} mA/V")
print(f"Source at {Vs+overdrive:.1f} V: Merz {I_merz*1e3:.1f} mA, sharp {I_sharp*1e3:.1f} mA")
print(f"Merz film voltage at that source voltage: {V_merz:.3f} V")
print(f"Assumed inductance: {inductance*1e9:.1f} nH; L/R: {inductance/R*1e12:.1f} ps")
print(f"Final field: {field*1e-8:.1f} MV/cm; rough breakdown: {breakdown*1e-8:.1f} MV/cm")
print(f"Tunnel barrier: {barrier:.1f} eV; tunnelling mass: {mass/m_e:.2f} electron masses")
print(f"Tunnelling exponent: {exponent:.1f}; tunnelling current: {I_tunnel:.1e} A")
print(f"Leakage density equal to 1% of plateau: {J_limit*1e-4:.0f} A/cm2")
print(f"Assumed heat capacity: {heat_capacity*1e-6:.1f} J/(cm3 K)")
print(f"Adiabatic heating of nearly ideal film: {heating:.0f} K")
print("verified")
```

Output:

```
Reversing charge Q: 40.0 pC
Series resistance R: 50.0 ohm
Film thickness: 10.0 nm
Remanent polarization Pr: 20.0 uC/cm2
Relative permittivity: 30
Coercive field: 2.0 MV/cm
Area: 100.0 um2
Linear capacitance C: 2.656 pF
Coercive voltage Vc: 2.00 V; source Vs: 3.00 V; overdrive: 1.00 V
Time constant RC: 0.1328 ns
Initial spike Vs/R: 60.0 mA
Start of plateau, formula: 0.1459 ns
Start of plateau, simulated: 0.1459 ns
Plateau current, formula: 20.00 mA
Plateau current, simulated: 20.00 mA
Plateau duration, formula: 2.000 ns
Plateau duration, simulated: 2.000 ns
Current one RC after plateau, simulated: 7.36 mA
Ratio Q/(C*overdrive) = T/RC: 15.1
Linear charge C*Vs: 7.97 pC
Total charge of pulse, simulated: 47.97 pC
Plateau energy from source Vs*Q: 120.0 pJ
Plateau energy in resistor, simulated: 40.0 pJ
Energy dissipated in film, simulated: 80.0 pJ
R doubled, simulated: 10.00 mA for 4.001 ns
C doubled, simulated: 20.00 mA for 2.001 ns
Film r = 5 ohm, simulated: 18.18 mA for 2.212 ns
Film r = 50 ohm, simulated: 10.00 mA for 4.067 ns
Coercive spread: +/- 0.30 V
Tilted plateau: 26.0 to 14.0 mA in 2.146 ns
Merz activation voltage Va: 20.0 V
Merz differential film resistance at Vc: 10.0 ohm
Slope dI/dVs: Merz 16.67 mA/V, sharp 20.00 mA/V
Source at 4.0 V: Merz 37.3 mA, sharp 40.0 mA
Merz film voltage at that source voltage: 2.133 V
Assumed inductance: 1.0 nH; L/R: 20.0 ps
Final field: 3.0 MV/cm; rough breakdown: 4.0 MV/cm
Tunnel barrier: 2.0 eV; tunnelling mass: 0.20 electron masses
Tunnelling exponent: 28.8; tunnelling current: 1.1e-11 A
Leakage density equal to 1% of plateau: 200 A/cm2
Assumed heat capacity: 2.7 J/(cm3 K)
Adiabatic heating of nearly ideal film: 30 K
verified
```
